# Silylene's divalent-state stabilisation energy from four formation enthalpies: test program

```python
# Result under test: the divalent-state stabilisation energy (DSSE) of silylene,
#   DSSE = D(H3Si-H) - D(H2Si-H) = 93 kJ/mol,
# from formation enthalpies of SiH4, SiH3, SiH2 and H (ideal gases, 298 K).
# D is a bond dissociation enthalpy. The independent road is an electronic-
# structure calculation of every species that uses no formation enthalpy.
# Geometry and frequencies: HF/cc-pVDZ. Energies: frozen-core CCSD(T),
# cc-pVTZ on Si and cc-pVDZ on H.
import itertools
import numpy as np
import sympy as sp
from scipy import constants as sc
from pyscf import gto, scf, cc, lib
from pyscf import hessian
from pyscf.hessian import thermo

lib.num_threads(1)
HARTREE_J = sc.physical_constants['Hartree energy'][0]
HARTREE_KJ = HARTREE_J * sc.N_A / 1000
R_KJ = sc.R / 1000
T_ROOM, T_GROWTH = 298.15, 900.0

# ---------- formation enthalpies (kJ/mol) and bond enthalpies ----------
formation = {'SiH4': 34.0, 'SiH3': 200.0, 'SiH2': 273.0, 'H': 218.0, 'H2': 0.0}


def reaction_set(h):
    """First bond, second bond, their difference, and H2 elimination."""
    first = h['SiH3'] + h['H'] - h['SiH4']
    second = h['SiH2'] + h['H'] - h['SiH3']
    elimination = h['SiH2'] + h['H2'] - h['SiH4']
    return np.array([first, second, first - second, elimination])


data = reaction_set(formation)
d_first, d_second, dsse, elimination = data
d_h2 = 2 * formation['H'] - formation['H2']
elimination_equal_bonds = 2 * d_first - d_h2
assert abs(dsse - 93) < 1e-9

# Atom balance alone fixes the reaction among SiH4, SiH3 and SiH2.
balance = sp.Matrix([[1, 1, 1], [4, 3, 2]]).nullspace()
assert len(balance) == 1
coeff = np.array([float(c / balance[0][0]) for c in balance[0]])
disproportionation = float(coeff @ [formation[s] for s in ('SiH4', 'SiH3', 'SiH2')])
assert abs(disproportionation + dsse) < 1e-9


def worst_case(error):
    """Largest change of DSSE when each input is off by +error or -error."""
    names = ('SiH4', 'SiH3', 'SiH2', 'H')
    changes = []
    for signs in itertools.product((-1, 1), repeat=4):
        shifted = dict(formation)
        for name, sign in zip(names, signs):
            shifted[name] += sign * error
        changes.append(abs(reaction_set(shifted)[2] - dsse))
    return max(changes)


h_shifted = dict(formation, H=formation['H'] + 10)
h_atom_effect = reaction_set(h_shifted)[2] - dsse
assert abs(h_atom_effect) < 1e-9


# ---------- electronic-structure calculation ----------
def hydride(n_h):
    """SiHn with n H atoms around an axis: x = (bond in angstrom, tilt in deg)."""
    def build(x):
        r, tilt = x[0], np.radians(x[1])
        atoms = [('Si', (0.0, 0.0, 0.0))]
        for k in range(n_h):
            phi = 2 * np.pi * k / n_h
            atoms.append(('H', (r * np.sin(tilt) * np.cos(phi),
                                r * np.sin(tilt) * np.sin(phi),
                                r * np.cos(tilt))))
        return atoms
    return build


def silane(x):
    a = x[0] / np.sqrt(3)
    corners = [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]
    return [('Si', (0.0, 0.0, 0.0))] + [('H', tuple(a * c for c in v)) for v in corners]


def dihydrogen(x):
    return [('H', (0.0, 0.0, 0.0)), ('H', (0.0, 0.0, x[0]))]


def run_hf(atoms, spin, basis='cc-pvdz'):
    mol = gto.M(atom=atoms, basis=basis, spin=spin, verbose=0)
    mf = scf.RHF(mol) if spin == 0 else scf.UHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    return mf


def relax(build, start, spin):
    """One Newton step on a finite-difference surface, checked by the gradient."""
    x0 = np.array(start, float)
    n = len(x0)
    steps = np.diag([0.02, 2.0][:n])

    def energy(x):
        return run_hf(build(x), spin).e_tot

    e0 = energy(x0)
    plus = [energy(x0 + s) for s in steps]
    minus = [energy(x0 - s) for s in steps]
    grad = np.array([(plus[i] - minus[i]) / (2 * steps[i, i]) for i in range(n)])
    curv = np.diag([(plus[i] + minus[i] - 2 * e0) / steps[i, i]**2 for i in range(n)])
    if n == 2:
        both = energy(x0 + steps[0] + steps[1])
        mixed = (both - plus[0] - plus[1] + e0) / (steps[0, 0] * steps[1, 1])
        curv[0, 1] = curv[1, 0] = mixed
    x = x0 - np.linalg.solve(curv, grad)
    mf = run_hf(build(x), spin)
    residual = np.abs(mf.nuc_grad_method().kernel()).max()
    assert residual < 2e-3, residual
    return x, mf, curv


def correlated_energy(atoms, spin):
    mf = run_hf(atoms, spin, {'Si': 'cc-pvtz', 'H': 'cc-pvdz'})
    solver = cc.CCSD(mf, frozen=5)
    solver.kernel()
    assert solver.converged
    return (solver.e_tot + solver.ccsd_t()) * HARTREE_KJ


jobs = {'SiH4': (silane, [1.485], 0),
        'SiH3': (hydride(3), [1.485, 71.8], 1),
        'SiH2': (hydride(2), [1.520, 46.8], 0),
        'SiH2 triplet': (hydride(2), [1.485, 59.1], 2)}
electronic, wavenumbers, shape = {}, {}, {}
for name, (build, start, spin) in jobs.items():
    x, mf, _ = relax(build, start, spin)
    shape[name] = x
    electronic[name] = correlated_energy(build(x), spin)
    if name != 'SiH2 triplet':
        modes = thermo.harmonic_analysis(mf.mol, mf.Hessian().kernel())
        nu = np.asarray(modes['freq_wavenumber'])
        assert np.abs(np.imag(nu)).max() < 1e-6 and np.real(nu).min() > 300
        wavenumbers[name] = np.real(nu)

x, mf, curv = relax(dihydrogen, [0.748], 0)
pair = cc.CCSD(mf)
pair.kernel()
assert pair.converged
electronic['H2'] = pair.e_tot * HARTREE_KJ
force_constant = curv[0, 0] * HARTREE_J / sc.angstrom**2
reduced_mass = 1.008 * sc.atomic_mass / 2
wavenumbers['H2'] = np.array(
    [np.sqrt(force_constant / reduced_mass) / (2 * np.pi * sc.c * 100)])

atom = gto.M(atom='H 0 0 0', basis='cc-pvdz', spin=1, verbose=0)
electronic['H'] = scf.UHF(atom).kernel() * HARTREE_KJ
wavenumbers['H'] = np.array([])

# Translation, rotation and pV, in units of RT
classical = {'SiH4': 4.0, 'SiH3': 4.0, 'SiH2': 4.0, 'H2': 3.5, 'H': 2.5}


def enthalpies(temperature):
    result = {}
    for name in classical:
        quantum = sc.h * sc.c * 100 * wavenumbers[name]
        occupation = 1 / np.expm1(quantum / (sc.k * temperature))
        vibration = np.sum(quantum * (0.5 + occupation)) * sc.N_A / 1000
        result[name] = (electronic[name] + vibration
                        + classical[name] * R_KJ * temperature)
    return result


computed = reaction_set(enthalpies(T_ROOM))
shift = reaction_set(enthalpies(T_GROWTH)) - computed
dsse_electronic = reaction_set(electronic)[2]
gap = electronic['SiH2 triplet'] - electronic['SiH2']
dsse_from_triplet = dsse_electronic - gap

# Tolerances: small basis and unscaled harmonic frequencies; bond-breaking
# energies suffer more than the difference, where most errors cancel.
assert abs(computed[2] - dsse) < 20, computed
assert np.all(np.abs(computed[[0, 1, 3]] - data[[0, 1, 3]]) < 30), computed
# Pairing of the two nonbonding electrons accounts for most of DSSE.
assert gap > 0 and abs(dsse_from_triplet) < 0.5 * dsse_electronic
# Heating to growth temperature leaves the ordering of the reactions intact.
assert np.abs(shift).max() < 15
assert elimination + shift[3] < d_first + shift[0]

# ---------- printed results ----------
print('FROM FORMATION ENTHALPIES, 298 K')
for name in ('SiH4', 'SiH3', 'SiH2', 'H'):
    print(f'formation enthalpy {name}: {formation[name]:.0f} kJ/mol')
print(f'first bond D(H3Si-H): {d_first:.0f} kJ/mol')
print(f'second bond D(H2Si-H): {d_second:.0f} kJ/mol')
print(f'DSSE: {dsse:.0f} kJ/mol = {dsse * 1000 / (sc.N_A * sc.e):.3f} eV')
print('balanced coefficients SiH4, SiH3, SiH2:', coeff.astype(int))
print(f'enthalpy of 2 SiH3 -> SiH4 + SiH2: {disproportionation:.0f} kJ/mol')
print(f'DSSE change if H enthalpy is raised by 10: {abs(h_atom_effect):.0f} kJ/mol')
print(f'H-H bond enthalpy: {d_h2:.0f} kJ/mol')
print(f'SiH4 -> SiH2 + H2: {elimination:.0f} kJ/mol')
print(f'same if both Si-H bonds cost D1: {elimination_equal_bonds:.0f} kJ/mol')
print(f'worst DSSE error, inputs rounded to 1: {worst_case(0.5):.0f} kJ/mol')
print(f'worst DSSE error, inputs off by 2: {worst_case(2.0):.0f} kJ/mol')
print('ELECTRONIC-STRUCTURE CHECK')
print(f'SiH4 bond length: {shape["SiH4"][0]:.3f} angstrom')
for name in ('SiH2', 'SiH2 triplet'):
    r, tilt = shape[name]
    print(f'{name}: bond {r:.3f} angstrom, H-Si-H angle {2 * tilt:.1f} deg')
labels = ('first bond', 'second bond', 'DSSE', 'H2 elimination')
for label, value, reference in zip(labels, computed, data):
    print(f'computed {label}, 298 K: {value:.1f} kJ/mol '
          f'(minus data value: {value - reference:+.1f})')
print(f'DSSE, electronic energies only: {dsse_electronic:.1f} kJ/mol')
print(f'singlet-triplet gap of SiH2, electronic: {gap:.1f} kJ/mol')
print(f'DSSE measured from triplet SiH2: {dsse_from_triplet:.1f} kJ/mol')
print(f'NEGLECTED: HEATING FROM {T_ROOM:.0f} K TO {T_GROWTH:.0f} K')
for label, value in zip(labels, shift):
    print(f'shift of {label}: {value:+.1f} kJ/mol')
print('PASS')
```

Output:

```
FROM FORMATION ENTHALPIES, 298 K
formation enthalpy SiH4: 34 kJ/mol
formation enthalpy SiH3: 200 kJ/mol
formation enthalpy SiH2: 273 kJ/mol
formation enthalpy H: 218 kJ/mol
first bond D(H3Si-H): 384 kJ/mol
second bond D(H2Si-H): 291 kJ/mol
DSSE: 93 kJ/mol = 0.964 eV
balanced coefficients SiH4, SiH3, SiH2: [ 1 -2  1]
enthalpy of 2 SiH3 -> SiH4 + SiH2: -93 kJ/mol
DSSE change if H enthalpy is raised by 10: 0 kJ/mol
H-H bond enthalpy: 436 kJ/mol
SiH4 -> SiH2 + H2: 239 kJ/mol
same if both Si-H bonds cost D1: 332 kJ/mol
worst DSSE error, inputs rounded to 1: 2 kJ/mol
worst DSSE error, inputs off by 2: 8 kJ/mol
ELECTRONIC-STRUCTURE CHECK
SiH4 bond length: 1.486 angstrom
SiH2: bond 1.523 angstrom, H-Si-H angle 93.5 deg
SiH2 triplet: bond 1.482 angstrom, H-Si-H angle 118.2 deg
computed first bond, 298 K: 367.2 kJ/mol (minus data value: -16.8)
computed second bond, 298 K: 277.0 kJ/mol (minus data value: -14.0)
computed DSSE, 298 K: 90.1 kJ/mol (minus data value: -2.9)
computed H2 elimination, 298 K: 234.6 kJ/mol (minus data value: -4.4)
DSSE, electronic energies only: 90.8 kJ/mol
singlet-triplet gap of SiH2, electronic: 82.3 kJ/mol
DSSE measured from triplet SiH2: 8.6 kJ/mol
NEGLECTED: HEATING FROM 298 K TO 900 K
shift of first bond: +6.5 kJ/mol
shift of second bond: +5.6 kJ/mol
shift of DSSE: +0.9 kJ/mol
shift of H2 elimination: +4.7 kJ/mol
PASS
```
